\section*{Angular Dispersion and Polar Coupling of Phonons in GaN-Type Wurtzite Crystals}

\section*{Problem}

A wurtzite crystal such as GaN has one polar optical mode with displacement along the $c$ axis ($A_1$) and one polar doublet with displacement across it ($E_1$). A phonon has wavevector $\mathbf q=q\,\mathbf n$ at angle $\theta$ to $c$. The extraordinary phonons vibrate in the plane of $\mathbf q$ and $c$, where $\mathbf n=(n_\parallel,n_\perp)=(\cos\theta,\sin\theta)$.

Find the frequencies of the two extraordinary branches, quasi-TO and quasi-LO, and the strength $C_\nu(\theta)$ with which each couples to an electron, defined by
\begin{equation}
|M_\nu(\mathbf q)|^2=\frac{4\pi}{Vq^2}\,C_\nu(\theta),
\end{equation}
where $V$ is the crystal volume.

Hartree atomic units are used in the formulas, so $\hbar=1$ and $C_\nu$ is an energy; phonon energies are given in meV. Write $T_i$ and $L_i$ for the squared TO and LO frequencies, $i=\parallel,\perp$, and $\varepsilon^\infty_i$ for the electronic dielectric constants. For numbers, take round model parameters with the weak anisotropy and large LO--TO splitting typical of GaN; they are not a data set for GaN:
\[
\sqrt{T_i}=(66,\,70)\ \text{meV},\qquad \sqrt{L_i}=(91,\,92)\ \text{meV},\qquad \varepsilon^\infty_i=(5.4,\,5.2).
\]

The wavevector is far below the zone boundary and far above that of light at the same frequency, so the field is electrostatic. Damping, free carriers, short-range and piezoelectric coupling are left out.

\section*{A tempting solution}

The anisotropy is small, so one branch should be polarized along $\mathbf q$ and the other across it. Averaging the restoring forces over these directions gives Loudon's interpolations,
\begin{equation}
\omega_{\rm LO}^2\approx L_\parallel\cos^2\theta+L_\perp\sin^2\theta,\qquad
\omega_{\rm TO}^2\approx T_\parallel\sin^2\theta+T_\perp\cos^2\theta .
\label{loudon}
\end{equation}
A transverse polarization carries no charge density, so $C_{\rm TO}=0$ at every angle. The quasi-LO phonon then takes the whole Fröhlich coupling,
\begin{equation}
C_{\rm LO}=\frac{\omega_{\rm LO}}2\left[\frac1{\varepsilon^\infty(\mathbf n)}-\frac1{\varepsilon^0(\mathbf n)}\right],\qquad
\varepsilon(\mathbf n)=\sum_i\varepsilon_i n_i^2 ,
\label{wrong}
\end{equation}
with $\varepsilon^0$ the static constants. At $45^\circ$ the bracket is $0.08477$ and $\omega_{\rm LO}\approx91.50$ meV, hence $C_{\rm LO}\approx3.878$ meV.

\section*{Where it fails}

The frequencies in (\ref{loudon}) are good. The fault is the step from good frequencies to the polarizations. A displacement with transverse polarization is free of a macroscopic field, but it need not be a normal mode: the force constants at zero macroscopic field, $T_\parallel$ and $T_\perp$, differ, so at oblique angles the restoring force is not parallel to the displacement. The force has a part that drives a charged motion, and the true quasi-TO mode contains some of it.

A frequency hardly shows this. An error of first order in an eigenvector changes its squared frequency only in second order. The quasi-TO coupling is proportional to the square of the admixture, so setting the admixture to zero removes the whole answer.

\section*{Equation of motion}

Let $w_i$ be the mass-weighted mode displacement in a cell of volume $\Omega$, and $Z_i$ its mode charge. The ionic polarization is $Z_iw_i/\Omega$, and
\begin{equation}
\ddot w_i=-T_iw_i+Z_iE_i .
\label{motion}
\end{equation}
At frequency $\omega$ this gives $w_i=Z_iE_i/(T_i-\omega^2)$, so
\[
\varepsilon_i(\omega)=\varepsilon_i^\infty+\frac{4\pi Z_i^2/\Omega}{T_i-\omega^2}.
\]
On an axis the LO frequency is the zero of $\varepsilon_i$, which fixes the charge:
\begin{equation}
s_i^2\equiv\frac{4\pi Z_i^2}{\Omega}=\varepsilon_i^\infty(L_i-T_i),\qquad
\varepsilon_i(\omega)=\varepsilon_i^\infty\frac{L_i-\omega^2}{T_i-\omega^2}.
\end{equation}

An electrostatic field is a gradient, so $\mathbf E=E\mathbf n$. Without external charge, Gauss's law reads
\[
\varepsilon^\infty(\mathbf n)E+\frac{4\pi}{\Omega}\sum_i n_iZ_iw_i=0 .
\]
With $p_i=s_in_i$ and $4\pi Z_i/\Omega=s_i\sqrt{4\pi/\Omega}$,
\begin{equation}
E=-\sqrt{\frac{4\pi}{\Omega}}\;\frac{\mathbf p\cdot\mathbf w}{\varepsilon^\infty(\mathbf n)} .
\label{field}
\end{equation}
The electric force is $Z_in_iE=\sqrt{\Omega/4\pi}\,p_iE=-p_i(\mathbf p\cdot\mathbf w)/\varepsilon^\infty(\mathbf n)$. The squared frequencies are therefore the eigenvalues of
\begin{equation}
D_{ij}=T_i\delta_{ij}+\frac{p_ip_j}{\varepsilon^\infty(\mathbf n)} .
\label{D}
\end{equation}
The third polarization, normal to both $\mathbf q$ and $c$, has no component of $\mathbf p$. It is the ordinary phonon, with frequency $\sqrt{T_\perp}$ and no long-range coupling.

\section*{Frequencies}

Put $X=\omega^2$ and $a_i=\varepsilon_i^\infty n_i^2$, so that $p_i^2=a_i(L_i-T_i)$. The determinant condition is
\[
(T_\parallel-X)(T_\perp-X)+\frac{p_\parallel^2(T_\perp-X)+p_\perp^2(T_\parallel-X)}{a_\parallel+a_\perp}=0 .
\]
Multiply by $a_\parallel+a_\perp$ and collect each $a_i$, using $(T_i-X)+(L_i-T_i)=L_i-X$:
\begin{equation}
F(X)=a_\parallel(L_\parallel-X)(T_\perp-X)+a_\perp(L_\perp-X)(T_\parallel-X)=0 .
\label{quadratic}
\end{equation}
At interior angles, division by $(T_\parallel-X)(T_\perp-X)$ turns this into $\varepsilon_\parallel\cos^2\theta+\varepsilon_\perp\sin^2\theta=0$, Loudon's equation.

Here both LO frequencies lie above both TO frequencies. Then $F(T_\parallel)=a_\parallel(L_\parallel-T_\parallel)(T_\perp-T_\parallel)$ and $F(T_\perp)=a_\perp(L_\perp-T_\perp)(T_\parallel-T_\perp)$ have opposite signs, so one root lies between the TO values. In the same way $F(L_\parallel)$ and $F(L_\perp)$ have opposite signs, and the other root lies between the LO values.

To see the polarizations, use unit vectors along and across $\mathbf p$,
\[
\mathbf l=(\cos\varphi,\sin\varphi),\quad \mathbf t=(-\sin\varphi,\cos\varphi),\quad
\tan\varphi=\frac{s_\perp}{s_\parallel}\tan\theta .
\]
The field (\ref{field}) vanishes for $\mathbf w\parallel\mathbf t$, which is the tempting quasi-TO mode. In this basis the electric term enters $D_{ll}$ alone:
\begin{align}
D_{ll}&=T_\parallel\cos^2\varphi+T_\perp\sin^2\varphi+p^2/\varepsilon^\infty(\mathbf n),\nonumber\\
D_{tt}&=T_\parallel\sin^2\varphi+T_\perp\cos^2\varphi,\label{elements}\\
D_{lt}&=(T_\perp-T_\parallel)\sin\varphi\cos\varphi .\nonumber
\end{align}
The element $D_{lt}$ is the force overlooked above. Write $\mathbf e_{\rm LO}=\cos\chi\,\mathbf l+\sin\chi\,\mathbf t$ and $\mathbf e_{\rm TO}=-\sin\chi\,\mathbf l+\cos\chi\,\mathbf t$. Requiring $\mathbf e_{\rm TO}\cdot D\,\mathbf e_{\rm LO}=0$ gives
\[
-\tfrac12\sin2\chi\,(D_{ll}-D_{tt})+\cos2\chi\,D_{lt}=0,
\qquad \tan2\chi=\frac{2D_{lt}}{D_{ll}-D_{tt}} .
\]

Loudon's interpolations follow when the differences in $T_i$, $L_i$ and $\varepsilon_i^\infty$ are small, of order $\delta$. The weights $\cos^2\varphi$ and $a_\parallel/(a_\parallel+a_\perp)$ differ from $\cos^2\theta$ by order $\delta$. They multiply differences that are themselves of order $\delta$, so this changes the diagonal elements by order $\delta^2$. Hence $D_{ll}=\sum_in_i^2[T_i+(L_i-T_i)]+O(\delta^2)$, which is the LO rule, and $D_{tt}$ gives the TO rule. The mixing shifts both by about $D_{lt}^2/(D_{ll}-D_{tt})$, also $O(\delta^2)$. In a numerical test, halving a small anisotropy reduced the largest error of each rule by a factor $4.0$.

\section*{Coupling}

For $N=V/\Omega$ cells, the amplitude multiplying $a_{\mathbf q}+a^\dagger_{-\mathbf q}$ is $\mathbf w=\mathbf e_\nu/\sqrt{2N\omega_\nu}$. From $\mathbf E=-i\mathbf q\phi$ the potential is $\phi=iE/q$, and an electron of charge $-1$ has energy $-\phi$. With (\ref{field}),
\[
M_\nu=\frac{i}{q}\sqrt{\frac{4\pi}{\Omega}}\,\frac{\mathbf p\cdot\mathbf e_\nu}{\varepsilon^\infty(\mathbf n)\sqrt{2N\omega_\nu}},
\qquad
C_\nu=\frac{(\mathbf p\cdot\mathbf e_\nu)^2}{2\omega_\nu\,\varepsilon^\infty(\mathbf n)^2}.
\]
Since $\mathbf p\cdot\mathbf e_{\rm LO}=p\cos\chi$ and $\mathbf p\cdot\mathbf e_{\rm TO}=-p\sin\chi$,
\begin{equation}
C_{\rm LO}=\frac{p^2\cos^2\chi}{2\omega_{\rm LO}\varepsilon^\infty(\mathbf n)^2},\qquad
C_{\rm TO}=\frac{p^2\sin^2\chi}{2\omega_{\rm TO}\varepsilon^\infty(\mathbf n)^2}.
\label{C}
\end{equation}

The dielectric function shows what (\ref{wrong}) got right. Let $A=\mathrm{diag}(T_i-\omega^2)$ and $k=\mathbf p\cdot A^{-1}\mathbf p$, so that $\varepsilon_n(\omega)\equiv\sum_i n_i^2\varepsilon_i(\omega)=\varepsilon^\infty(\mathbf n)+k$. If $(D-\omega^2)\mathbf x=\mathbf p$, then $\mathbf x=A^{-1}\mathbf p\,[1-\mathbf p\cdot\mathbf x/\varepsilon^\infty(\mathbf n)]$. Taking the product with $\mathbf p$ and solving gives $\mathbf p\cdot\mathbf x=\varepsilon^\infty(\mathbf n)k/\varepsilon_n$. Expanding $\mathbf x$ in the eigenvectors of $D$,
\begin{equation}
\frac1{\varepsilon^\infty(\mathbf n)}-\frac1{\varepsilon_n(\omega)}
=\frac{\mathbf p\cdot\mathbf x}{\varepsilon^\infty(\mathbf n)^2}
=\sum_\nu\frac{2\omega_\nu C_\nu}{\omega_\nu^2-\omega^2}.
\label{poles}
\end{equation}
Near a pole $1/\varepsilon_n\approx C_\nu/(\omega-\omega_\nu)$, so $C_\nu=(\partial\varepsilon_n/\partial\omega)^{-1}$ at $\omega_\nu$. At $\omega=0$,
\begin{equation}
\sum_\nu\frac{2C_\nu}{\omega_\nu}=\frac1{\varepsilon^\infty(\mathbf n)}-\frac1{\varepsilon^0(\mathbf n)} .
\label{sum}
\end{equation}
The tempting solution has the right total lattice screening but assigns all of it to one branch.

\section*{Limits}

On either axis $D_{lt}=0$: the quasi-TO coupling vanishes and (\ref{sum}) gives the usual Fröhlich result for the LO mode. If $T_\parallel=T_\perp$, then $D_{lt}=0$ at every angle, even with anisotropic LO frequencies and $\varepsilon^\infty$. The dipole ($1/q$) coupling of the quasi-TO mode thus needs unequal TO frequencies. The terms left out of this model, such as dynamical quadrupoles and short-range coupling, are not bound by this rule.

For weak anisotropy, $\sin\chi\approx D_{lt}/(D_{ll}-D_{tt})\approx(T_\perp-T_\parallel)\sin\theta\cos\theta\,\varepsilon^\infty(\mathbf n)/p^2$, and (\ref{C}) becomes
\begin{equation}
C_{\rm TO}\approx\frac{(T_\perp-T_\parallel)^2\sin^2 2\theta}{8\,\omega_{\rm TO}\,p^2}.
\label{weak}
\end{equation}

In the opposite limit, $|T_\perp-T_\parallel|\gg p^2/\varepsilon^\infty(\mathbf n)$, the off-diagonal element of (\ref{D}) is too small to turn the modes away from the crystal axes. Then $\mathbf p\cdot\mathbf e_i\approx s_in_i$ and $C_i\approx s_i^2n_i^2/[2\omega_i\varepsilon^\infty(\mathbf n)^2]$. Both modes can couple strongly at oblique angles, and the names quasi-LO and quasi-TO lose their meaning.

\section*{Numbers}

At $45^\circ$, $s_i^2=(21195,\,18533)$ meV$^2$ gives $p^2=19864$ meV$^2$. With $\varepsilon^\infty(\mathbf n)=5.3$ and $\varphi=43.08^\circ$, equations (\ref{elements}) give $D_{ll}=8357.7$, $D_{tt}=4646.2$ and $D_{lt}=271.4$ meV$^2$. Hence
\[
\tan2\chi=\frac{2(271.4)}{8357.7-4646.2}=0.1462,\qquad \chi=4.16^\circ ,
\]
\[
\omega^2=6502.0\pm\sqrt{1855.7^2+271.4^2}=6502.0\pm1875.5\ \text{meV}^2 ,
\]
so $\omega_{\rm TO}=68.02$ and $\omega_{\rm LO}=91.53$ meV. The couplings are
\begin{align*}
C_{\rm LO}&=\frac{19864\cos^2 4.16^\circ}{2(91.53)(5.3)^2}=3.843\ \text{meV},\\
C_{\rm TO}&=\frac{19864\sin^2 4.16^\circ}{2(68.02)(5.3)^2}=0.0274\ \text{meV}.
\end{align*}
The tempting value of $C_{\rm LO}$ is $0.9\%$ too high relative to this result, while $C_{\rm TO}$ was missed altogether. Formula (\ref{weak}) also gives $0.0274$ meV, but agreement this close is special to angles near $45^\circ$: for the same parameters it is about $12\%$ too low at $20^\circ$ and $12\%$ too high at $70^\circ$.

\begin{center}
\begin{tabular}{rcccc}
$\theta$ & $\omega_{\rm TO}$ (meV) & $\omega_{\rm LO}$ (meV) & $C_{\rm TO}$ (meV) & $C_{\rm LO}$ (meV)\\
$0^\circ$ & 70.00 & 91.00 & 0 & 3.994\\
$30^\circ$ & 69.01 & 91.27 & 0.0212 & 3.913\\
$45^\circ$ & 68.02 & 91.53 & 0.0274 & 3.843\\
$60^\circ$ & 67.02 & 91.77 & 0.0200 & 3.780\\
$90^\circ$ & 66.00 & 92.00 & 0 & 3.725
\end{tabular}
\end{center}

Loudon's rules err by at most about $0.01$ meV (TO) and $0.03$ meV (LO) on the half-degree angular grid examined, yet they say nothing about the fourth column. The quasi-LO coupling falls by about $7\%$ from $0^\circ$ to $90^\circ$. On an axis $C_{\rm LO}=\omega_L(1-T/L)/(2\varepsilon^\infty)$, and $1-T/L$ drops from $0.474$ to $0.421$; the smaller $\varepsilon^\infty_\perp$ and larger $\omega_L$ offset part of this.

The quasi-TO coupling peaks near $44^\circ$. Averaged over the sphere, it supplies $0.38\%$ of the summed $C_\nu$. This is not its share of a scattering rate, which also depends on phonon occupations and electronic final states. Because $C_{\rm TO}$ scales roughly as $(T_\perp-T_\parallel)^2$, it is sensitive to the rounding of the inputs: lowering $\sqrt{T_\perp}$ from 70 to 69.5 meV reduces $C_{\rm TO}(45^\circ)$ from $0.0274$ to $0.0207$ meV, while $C_{\rm LO}$ changes by about $1\%$. A value for a real crystal therefore needs accurate TO frequencies.

For $\Omega=300$ bohr$^3$ and $q=0.02$ bohr$^{-1}$, the cell-normalized element $|g_\nu|=\sqrt N|M_\nu|=\sqrt{4\pi C_\nu/(\Omega q^2)}$ at $45^\circ$ is $0.1216$ Ha ($3.31$ eV) for quasi-LO and $0.0103$ Ha ($0.28$ eV) for quasi-TO. The amplitude ratio is about $8\%$, although the ratio of $C_\nu$ is $0.7\%$. The scale of the light wavevector, $\omega\sqrt{\varepsilon^\infty_\perp}/c_0$ with $c_0$ the speed of light, is about $5.6\times10^{-5}$ bohr$^{-1}$ at 92 meV, far below this $q$. Solving the retarded equation $q^2\varepsilon_n(\omega)=(\omega/c_0)^2\varepsilon_\parallel(\omega)\varepsilon_\perp(\omega)$ at five angles from $15^\circ$ to $75^\circ$ shifts the frequencies by at most $1.3\times10^{-4}$ meV. At wavevectors comparable with that of light, the electrostatic treatment fails and polaritons must be used.

A separate test solved Poisson's equation on a grid for polarization waves, without using (\ref{D}). At $26.6^\circ$ it gave $C_{\rm TO}=0.0183$ meV, against $0.0182$ meV from (\ref{C}). The remaining values are in the numerical output.

\section*{Calculated quantities}
\begin{verbatim}
Inputs, ordered (parallel, perpendicular) to c
TO energies (meV): [66. 70.]
LO energies (meV): [91. 92.]
eps_inf (dimensionless): [5.4 5.2]
static eps (dimensionless): [10.2657  8.9822]
s_i^2 (meV^2): [21195.  18532.8]
Table: angle in deg; all other columns in meV
angle   w_TO    w_LO   Loudon_TO Loudon_LO   C_TO     C_LO
  0   70.000  91.000   70.000   91.000   0.00000  3.99369
 15   69.736  91.075   69.739   91.067   0.00726  3.97099
 30   69.012  91.272   69.022   91.251   0.02120  3.91315
 45   68.018  91.528   68.029   91.501   0.02736  3.84270
 60   67.015  91.770   67.022   91.751   0.01997  3.78043
 75   66.273  91.940   66.275   91.933   0.00654  3.73920
 90   66.000  92.000   66.000   92.000   0.00000  3.72492
Details at 45 deg
eps_inf(n) = 5.3000 (dimensionless)
p^2 = 19863.90 meV^2
p^2/eps_inf(n) = 3747.91 meV^2
phi = 43.079 deg; chi = 4.160 deg
D_ll = 8357.68 meV^2
D_tt = 4646.23 meV^2
D_lt = 271.39 meV^2
C_TO/C_LO = 0.712 percent
weak-anisotropy C_TO = 0.02737 meV
sum of 2C/w = 0.084772 (dimensionless)
cell volume = 300 bohr^3; q = 0.02 bohr^-1
|g_TO| = 0.01026 Ha = 0.2792 eV
|g_LO| = 0.12161 Ha = 3.3091 eV
Over all angles
largest C_TO = 0.02738 meV at 44.14 deg
sphere averages C_TO, C_LO = 0.01451, 3.80578 meV
quasi-TO share of averaged C = 0.380 percent
largest Loudon error TO, LO = 0.0114, 0.0269 meV
error ratios on halving anisotropy (TO, LO): [4. 4.]
light wavevector at 92 meV, using eps_inf = 5.626e-05 bohr^-1
largest retardation shift, 15-75 deg = 1.25e-04 meV
Poisson-grid check at 26.565 deg (TO, LO)
grid w (meV): [69.209  91.1916]  formula: [69.2101 91.2191]
grid C (meV): [0.01827 3.92597]  formula: [0.01822 3.92838]
\end{verbatim}
